\section*{Equilibrium Occupation Covariance of Two Interacting Oxide Traps}

\section{Three equally likely states}

Take two traps in a gate oxide. Each is either empty or holds one extra electron, so the occupations $n_1$ and $n_2$ are 0 or 1. Let both levels lie at the Fermi level of the silicon, and let the repulsion between the two electrons be so strong that both traps are never filled together. The remaining states, $(n_1,n_2)=(0,0),(1,0),(0,1)$, have equal energies and hence probability $1/3$ each. Each trap is filled one third of the time, while $n_1n_2$ vanishes in every state:
\begin{equation}
C\equiv\langle n_1n_2\rangle-\langle n_1\rangle\langle n_2\rangle
=0-\frac13\cdot\frac13=-\frac19 .
\end{equation}
Without the repulsion the fourth state is as likely as the others. Then $\langle n_1n_2\rangle=1/4$, both means are $1/2$, and $C=0$. Removing weight from the doubly filled state has made the covariance negative.

For finite repulsion and arbitrary levels, let $\varepsilon_i$ be the energy for filling trap $i$ while the other is empty, measured from the Fermi level. The energy of a state is
\begin{equation}
E(n_1,n_2)=\varepsilon_1n_1+\varepsilon_2n_2+Jn_1n_2 ,
\label{energy}
\end{equation}
where $J>0$ means repulsion. The levels are finite and fixed, the temperature $T$ is positive, and both traps exchange electrons with one reservoir. Define
\begin{equation}
a=e^{-\varepsilon_1/kT},\qquad b=e^{-\varepsilon_2/kT},\qquad g=e^{-J/kT}.
\end{equation}
If a filled trap has two spin states, its weight doubles. Since $2e^{-\varepsilon/kT}=e^{-(\varepsilon-kT\ln2)/kT}$, this is a shift of $\varepsilon_i$ by $-kT\ln2$. The doubly filled state has $2\times2$ spin states, which the two shifts supply, so $J$ is unchanged.

\section{First derivation: four Boltzmann weights}

The weights of the states $(0,0),(1,0),(0,1),(1,1)$ are $1,a,b,abg$. Dividing by their sum gives
\begin{equation}
p_{00}=\frac1Z,\quad p_{10}=\frac aZ,\quad p_{01}=\frac bZ,\quad
p_{11}=\frac{abg}Z,\qquad Z=1+a+b+abg .
\label{prob}
\end{equation}
The means are $\langle n_1\rangle=p_{10}+p_{11}$ and $\langle n_2\rangle=p_{01}+p_{11}$. The product $n_1n_2$ equals 1 in the doubly filled state and 0 elsewhere, so $\langle n_1n_2\rangle=p_{11}$. Therefore
\begin{align}
C&=p_{11}-(p_{10}+p_{11})(p_{01}+p_{11})\nonumber\\
&=p_{11}(1-p_{10}-p_{01}-p_{11})-p_{10}p_{01}\nonumber\\
&=p_{11}p_{00}-p_{10}p_{01},
\label{det}
\end{align}
where the last line uses normalization. Inserting (\ref{prob}),
\begin{equation}
\boxed{C=\frac{abg-ab}{Z^2}=-\frac{ab(1-g)}{(1+a+b+abg)^2}}
\label{main}
\end{equation}
The factors $a$, $b$ and $Z^2$ are positive. For $J>0$ we have $0<g<1$, so $C<0$. For $J=0$ we have $g=1$ and $C=0$; for $J<0$ we have $g>1$ and $C>0$. The levels affect the size of $C$ but not its sign.

\section{Second derivation: capture and emission}

A telegraph signal arises because electrons hop in and out one at a time. Let trap 1 capture at rate $c_1(n_2)$ and emit at rate $e_1(n_2)$, and similarly for trap 2. Exchange with a single reservoir in equilibrium requires
\begin{equation}
\frac{c_1(n_2)}{e_1(n_2)}=e^{-(\varepsilon_1+Jn_2)/kT},\qquad
\frac{c_2(n_1)}{e_2(n_1)}=e^{-(\varepsilon_2+Jn_1)/kT}.
\label{rates}
\end{equation}
The absolute rates may differ by any factor between the traps.

Try to balance every transition separately. Filling trap 1 first gives $p_{10}=a\,p_{00}$ and then $p_{11}=bg\,p_{10}=abg\,p_{00}$. Filling trap 2 first gives $p_{01}=b\,p_{00}$ and then $p_{11}=ag\,p_{01}=abg\,p_{00}$. The two paths agree, so all four balances can hold together. Each state then has no net inflow, and the distribution is stationary. It is the sole stationary one, because every state can be reached from every other.

Let $P_1$ and $P_0$ be the probabilities that trap 1 is filled, given that trap 2 is filled or empty. From the ratios just found,
\begin{equation}
P_0=\frac{a}{1+a},\qquad P_1=\frac{ag}{1+ag}.
\label{cond}
\end{equation}
These are Fermi functions at $\varepsilon_1$ and $\varepsilon_1+J$: an electron in trap 2 raises the level of trap 1 by $J$. With $m_2=\langle n_2\rangle$ we have $\langle n_1n_2\rangle=m_2P_1$ and $\langle n_1\rangle=m_2P_1+(1-m_2)P_0$. Hence
\begin{align}
C&=m_2P_1-m_2\left[m_2P_1+(1-m_2)P_0\right]\nonumber\\
&=m_2(1-m_2)(P_1-P_0).
\label{mechanism}
\end{align}
The sign now has a direct cause. Repulsion makes $P_1<P_0$, and the prefactor is positive.

To recover the closed form, sum the balance ratios over $n_1$. The total weight is $(1+a)+b(1+ag)=Z$, so
\begin{equation}
1-m_2=\frac{1+a}{Z},\qquad m_2=\frac{b(1+ag)}{Z}.
\end{equation}
The difference of conditional occupations is
\begin{equation}
P_1-P_0=\frac{ag(1+a)-a(1+ag)}{(1+ag)(1+a)}
=-\frac{a(1-g)}{(1+ag)(1+a)} .
\end{equation}
On multiplication the factors $1+a$ and $1+ag$ cancel, leaving (\ref{main}).

\section{What each derivation assumes}

The first derivation needs equilibrium probabilities but no kinetics. It also extends to traps with internal configurations. If $W_{n_1n_2}$ is the weight summed over all internal states at given occupations, the algebra leading to (\ref{det}) gives
\begin{equation}
C=\frac{W_{11}W_{00}-W_{10}W_{01}}{(W_{00}+W_{10}+W_{01}+W_{11})^2},
\qquad
J_{\rm eff}=-kT\ln\frac{W_{11}W_{00}}{W_{10}W_{01}} .
\end{equation}
The sign of $C$ is opposite to that of the free energy $J_{\rm eff}$. Electrical repulsion can thus be outweighed if filling both traps opens a sufficiently favourable configuration.

The second derivation assumes single-electron transitions and the rate ratios (\ref{rates}). In return it shows which part survives out of equilibrium. Equation (\ref{mechanism}) is an identity for any joint distribution of two binary variables with $0<m_2<1$, whereas (\ref{cond}) requires the balances. A second reservoir at another Fermi level can spoil them. Suppose the channel fills a trap at rate $k_if$ and empties it at rate $k_i(1-f)$, where $f$ is the Fermi function of its momentary level, and the gate removes electrons at an extra rate $\lambda k_i$. The filling ratio becomes $f/(1-f+\lambda)$, which is no longer a pure exponential of the level. The two filling paths then generally disagree, a circulating probability current flows, and (\ref{main}) no longer applies.

\section{Limits and the strongest anticorrelation}

For $|J|\ll kT$, use $1-g\simeq J/kT$ and $Z\simeq(1+a)(1+b)$. With $f_1=a/(1+a)$ and $f_2=b/(1+b)$,
\begin{equation}
C\simeq-\frac{J}{kT}\,f_1(1-f_1)\,f_2(1-f_2).
\label{weak}
\end{equation}
Both traps must be partly filled for the coupling to show. For $J\gg kT$ at fixed levels, $g\to0$ and $C\to-ab/(1+a+b)^2$; the opening case $a=b=1$ gives $-1/9$.

At fixed $J>0$, the levels giving the most negative $C$ follow from
\begin{equation}
\frac{Z}{\sqrt{ab}}=
\left(\frac1{\sqrt{ab}}+g\sqrt{ab}\right)
+\left(\sqrt{\frac ab}+\sqrt{\frac ba}\right)
\geq2\sqrt g+2 .
\end{equation}
Each bracket is a sum of two positive terms, which is at least twice the square root of their product. Therefore
\begin{equation}
C\geq-\frac{1-g}{4(1+\sqrt g)^2}
=-\frac{1-\sqrt g}{4(1+\sqrt g)}
=-\frac14\tanh\frac{J}{4kT},
\label{bound}
\end{equation}
using $1-g=(1-\sqrt g)(1+\sqrt g)$ and $\sqrt g=e^{-J/2kT}$. Equality requires $a=b$ and $abg=1$, hence $\varepsilon_1=\varepsilon_2=-J/2$. There the empty and doubly filled states have equal energies, and so do the two singly filled states.

\section{Why the Coulomb interaction gives positive $J$}

Let the trap charges be $e(q_i-n_i)$, with $q_i=0$ for an acceptor-like trap and $q_i=1$ for a donor-like one. If two like unit charges at these sites have interaction energy $U>0$, the pair energy is
\begin{equation}
U(q_1-n_1)(q_2-n_2)=Uq_1q_2-Uq_2n_1-Uq_1n_2+Un_1n_2 .
\end{equation}
The first term is constant, and the next two shift the levels. The last gives $J=U$ for every combination of trap types. Even for a mixed pair, adding an electron to one trap makes adding one to the other more costly.

Treat the inverted channel as a grounded conducting plane, with both traps at depth $d$ and lateral distance $s$. The potential of one electron is that of its own charge plus an opposite image charge at distance $\sqrt{s^2+4d^2}$ from the other trap. The electrostatic energy is half the sum of charge times potential. Its two cross terms are equal by symmetry, so together they give one full product:
\begin{equation}
J=\frac{e^2}{4\pi\epsilon_0\epsilon_{\rm ox}}
\left(\frac1s-\frac1{\sqrt{s^2+4d^2}}\right).
\label{image}
\end{equation}
Each electron's energy with its own image belongs to $\varepsilon_i$.

\section{A pair in a small transistor}

Consider an n-channel transistor with 5 nm of SiO$_2$ and a gate of 50 nm by 50 nm at 300 K, where $kT=25.85$ meV. Two traps lie 1 nm from the silicon and 2 nm apart, with chosen levels $\varepsilon_1=-20$ meV and $\varepsilon_2=-40$ meV. With $\epsilon_{\rm ox}=3.9$ the Coulomb prefactor is 369.2 meV nm, and
\begin{equation}
J=369.2\left(\frac12-\frac1{\sqrt8}\right)\ \text{meV}=54.1\ \text{meV}.
\end{equation}
The channel image reduces the bare 184.6 meV to less than a third. The weights are $a=2.168$, $b=4.699$ and, with $g=0.1235$, $abg=1.258$. Thus $Z=9.124$ and
\begin{equation}
C=-\frac{2.168\times4.699\times(1-0.1235)}{9.124^2}=-0.107 .
\end{equation}
The second route uses $m_2=0.6528$, $P_0=0.6843$ and $P_1=0.2112$:
\begin{equation}
C=0.6528\times0.3472\times(0.2112-0.6843)=-0.107 .
\end{equation}
Filling trap 2 cuts the occupation of trap 1 from 68\% to 21\%. The correlation coefficient is $-0.465$. The bound (\ref{bound}) is $-0.120$, reached with both levels at $-27.0$ meV.

In a uniform charge-sheet model, one filled trap shifts the threshold voltage by $h=e(1-d/t_{\rm ox})/C_{\rm g}=7.42$ mV, where $t_{\rm ox}$ is the oxide thickness and $C_{\rm g}$ the gate capacitance. A binary variable has variance $v_i=\langle n_i\rangle(1-\langle n_i\rangle)$, so
\begin{equation}
\mathrm{Var}(\Delta V_{\rm th})=h^2(v_1+v_2+2C).
\end{equation}
With $\langle n_1\rangle=0.3754$, this gives $v_1+v_2=0.461$ and an rms noise of 3.69 mV. Independent traps with the same mean occupations would give 5.04 mV. Repulsion lowers the rms noise by 27\% in this comparison.

\section{Reading the interaction from a trace}

From (\ref{prob}), $p_{11}p_{00}/(p_{10}p_{01})=g$, so
\begin{equation}
J=-kT\ln\frac{p_{11}p_{00}}{p_{10}p_{01}} .
\label{odds}
\end{equation}
The fractions of time spent in the four states give $J$ without knowledge of the levels. A simulated trace of 300\,000 jumps, with $\lambda=0$ and $k_2=3k_1$ in the rates above, gave $C=-0.1074$ with standard error 0.0004, and $J=54.1$ meV with standard error 0.2 meV.

The simulation records the occupations themselves. In a voltage trace with equal steps, the states $(1,0)$ and $(0,1)$ coincide, and only $p_{10}+p_{01}$ can be read from the levels. Since $p_{10}p_{01}\leq(p_{10}+p_{01})^2/4$, (\ref{odds}) then yields an upper bound:
\begin{equation}
J\leq-kT\ln\frac{4p_{11}p_{00}}{(p_{10}+p_{01})^2}.
\end{equation}
For $p_{00}=0.1096$, $p_{11}=0.1379$ and $p_{10}+p_{01}=0.7526$, the bound is 58 meV.

\section{Drift can reverse the measured sign}

Suppose data are pooled while a slow common drift $x$ changes both levels to $\varepsilon_i-x$. Let $m_i(x)$ be the mean occupations at fixed $x$, and let an overbar denote the average over $x$. Since $\langle n_1n_2\rangle_x=C(x)+m_1(x)m_2(x)$,
\begin{equation}
C_{\rm pool}=\overline{C(x)}
+\left(\overline{m_1m_2}-\overline{m_1}\;\overline{m_2}\right).
\end{equation}
The first term is negative for repulsion. For a broad drift centred near the levels, both traps are mostly empty at one end and mostly filled at the other, which makes the second term positive. In the example, a Gaussian drift of 54 meV rms makes the terms $-0.060$ and $+0.060$, so they cancel. Half this width leaves the pooled covariance negative; twice the width makes it positive. At fixed silicon surface potential the levels move by $d/t_{\rm ox}=1/5$ of the oxide voltage, so the cancelling drift corresponds to 0.27 V rms. The theorem concerns one fixed operating point in equilibrium with a single reservoir.

\section{The model beside a real device}

The oxide thickness, gate size and trap depth are illustrative choices; 5 nm is a thick oxide for so short a gate. The small separation is a special choice. If a second trap is placed at random under the gate, the chance that it lies within 2 nm laterally is about $\pi(2)^2/50^2=0.5\%$, ignoring edges. At 10 nm separation, (\ref{image}) gives $J=0.7$ meV, and (\ref{bound}) limits $|C|$ to about 0.002. At this trap depth and with a perfectly conducting channel, strong anticorrelation belongs to rare close pairs.

With the separation and the operating point held fixed, the largest of the changes given below comes from giving up the perfectly conducting channel. Replacing it by silicon with permittivity 11.7 and no mobile carriers halves the image charge. This raises $J$ to 119 meV and changes $C$ to $-0.159$, with the levels held fixed. A real inversion layer screens only partly; with the gate image still omitted, its $J$ lies between 54.1 and 119 meV, so the worked example is the limit of strong screening. An estimate with linear screening at 300 K by an inversion layer of finite thickness holding $10^{12}$ to $10^{13}$ electrons per cm$^2$ gives $J$ of about 80 to 95 meV and $C$ of about $-0.14$ to $-0.15$; at 10 nm separation it gives $J$ of 1.5 to 3.5 meV, still small beside $kT$. Adding the gate image to the conducting-channel model instead gives $J=50.8$ meV and $C=-0.101$. At 398 K, with levels and $J$ fixed, $C=-0.088$. Real current flow is also uneven, which changes the step heights and hence the noise in millivolts, but not $C$ at given levels and $J$.

Escape to the gate was estimated for an oxide field of 2 MV/cm, a 3.1 eV barrier and a tunnelling mass of half the electron mass. The tunnelling ratio of gate to channel is $4\times10^{-15}$. Allowing the gate process to avoid a thermal barrier of 0.6 eV multiplies it by $e^{0.6\,\mathrm{eV}/kT}$, giving $\lambda\approx4.5\times10^{-5}$ and a relative change in $C$ of about $4\times10^{-5}$. In a thinner oxide the gate can matter. At the same field, and again with the thermal barrier avoided, the estimate reaches $\lambda=0.1$ at a thickness of about 4.3 nm. With $k_2=3k_1$ and the levels and $J$ fixed, this value gives $C=-0.098$. Direct tunnelling between the traps, estimated at 0.013 meV, changes $C$ by about one part in $10^7$. The remaining values are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
temperature = 300 K; kT = 25.852 meV
oxide thickness = 5.0 nm; gate side = 50 nm
trap depth = 1.0 nm; trap separation = 2.0 nm
relative permittivity: SiO2 3.9, Si 11.7
levels e1, e2 = -20, -40 meV
e^2/(4 pi eps0 eps_ox) = 369.22 meV nm
bare Coulomb energy without image = 184.61 meV
J with conducting channel plane = 54.07 meV
J/kT = 2.0916
a = 2.1676
b = 4.6986
g = 0.1235
a b g = 1.2578; Z = 9.1240
p00, p10 = 0.1096, 0.2376
p01, p11 = 0.5150, 0.1379
mean occupations n1, n2 = 0.3754, 0.6528
n1 if trap 2 empty = 0.6843
n1 if trap 2 filled = 0.2112
covariance C = -0.10724
correlation coefficient = -0.4652
lower bound of C at this J = -0.11998
levels at the bound, -J/2 = -27.04 meV
trace: number of jumps = 300000
trace: C = -0.1074, standard error 0.0004
trace: J from dwell fractions = 54.13 meV
threshold step per trap = 7.424 mV
rms threshold noise = 3.687 mV
rms, independent, same means = 5.041 mV
Neglected effects (levels e1, e2 held fixed):
gate image included: J = 50.77 meV
gate image included: C = -0.10133
Si without mobile carriers: J = 119.34 meV
Si without mobile carriers: C = -0.15887
at 398 K, same J: C = -0.08825
oxide field = 2.0 MV/cm
barrier = 3.1 eV; tunnel mass = 0.5 m_e
thermal capture barrier allowed for = 0.6 eV
WKB ratio, gate to channel = 3.7e-15
gate escape relative to channel rate = 4.5e-05
relative change of C by gate escape = -3.8e-05
C if gate escape were 0.1 of channel rate = -0.09812
tunnel coupling between traps = 0.0127 meV
relative change of C by that coupling = 1.2e-07
common level drift (rms) giving zero C = 53.9 meV
same drift as oxide voltage = 0.269 V
  within-point part there = -0.05982
  between-point part there = 0.05982
\end{verbatim}
